# Pressure and Coverage in Ideal Dissociative Oxygen Adsorption: verification in Python

```python
"""Ideal dissociative adsorption of O2 at equilibrium.
Result under test: theta/(1-theta) = sqrt(p/p_half), hence p(0.9)/p(0.5) = 81.
theta: occupied fraction of equivalent sites; p: O2 pressure;
p_half = kT*q_int/(Lambda^3*q_a^2): pressure at half coverage;
q_int: internal partition function of O2; Lambda: thermal wavelength;
q_a: partition function of an occupied site, including its binding energy.
Energies are measured from the bottom of the O2 well, half of it per atom.
Material parameters are rough values in the regime of oxygen on silver.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import gammaln

eV, angstrom = sc.e, 1e-10
temperature = 600.0
binding_eV = 0.90
site_quantum_eV = 0.05
gas_quantum_eV = 0.196
bond_length = 1.21 * angstrom
atom_mass = 15.995 * sc.atomic_mass
molecule_mass = 2 * atom_mass
rot_constant = sc.hbar**2 / (atom_mass * bond_length**2)


def oscillator(quantum_eV, kT_eV):
    return 1 / (2 * np.sinh(quantum_eV / (2 * kT_eV)))


def half_pressure(T, binding=binding_eV):
    kT = sc.k * T
    wavelength = sc.h / np.sqrt(2 * np.pi * molecule_mass * kT)
    rotation = kT / (2 * rot_constant)
    q_int = 3 * rotation * oscillator(gas_quantum_eV, kT / eV)
    q_a = np.exp(binding * eV / kT) * oscillator(site_quantum_eV, kT / eV)**3
    return kT * q_int / (wavelength**3 * q_a**2), wavelength, q_int, q_a


kT = sc.k * temperature
kT_eV = kT / eV
p_half, wavelength, q_int, q_a = half_pressure(temperature)
p_ninety = p_half * (0.9 / 0.1)**2

# Partition functions from explicit energy levels.
box_length = 1000 * angstrom
n = np.arange(1, 60001)
box_sum = np.exp(-(sc.h * n / box_length)**2 / (8 * molecule_mass * kT)).sum()
J = np.arange(1, 400, 2)  # oxygen-16 nuclei allow only odd rotation
rot_sum = ((2 * J + 1) * np.exp(-rot_constant * J * (J + 1) / kT)).sum()
v = np.arange(400)
gas_vib_sum = np.exp(-gas_quantum_eV * (v + 0.5) / kT_eV).sum()
site_vib_sum = np.exp(-site_quantum_eV * (v + 0.5) / kT_eV).sum()
q_int_sum = 3 * rot_sum * gas_vib_sum
q_a_sum = np.exp(binding_eV / kT_eV) * site_vib_sum**3
assert abs(box_sum * wavelength / box_length - 1) < 1e-3
assert abs(q_int_sum / q_int - 1) < 5e-3
assert abs(q_a_sum / q_a - 1) < 1e-10

# Closed box: sum over all divisions of the atoms between gas and surface.
sites, volume = 4000, 4e-17
gas_weight = volume * (box_sum / box_length)**3 * q_int_sum / q_a_sum**2


def closed_box(total_atoms):
    adsorbed = np.arange(0, min(sites, total_atoms) + 1, 2)
    molecules = (total_atoms - adsorbed) / 2
    logw = (gammaln(sites + 1) - gammaln(adsorbed + 1)
            - gammaln(sites - adsorbed + 1)
            + molecules * np.log(gas_weight) - gammaln(molecules + 1))
    weight = np.exp(logw - logw.max())
    weight /= weight.sum()
    return weight @ adsorbed / sites, weight @ molecules * kT / volume


def box_pressure(target):
    low, high = 0, 200000  # numbers of atom pairs
    while high - low > 1:
        middle = (low + high) // 2
        if closed_box(2 * middle)[0] < target:
            low = middle
        else:
            high = middle
    c0, p0 = closed_box(2 * low)
    c1, p1 = closed_box(2 * high)
    return p0 + (p1 - p0) * (target - c0) / (c1 - c0)


box_half, box_ninety = box_pressure(0.5), box_pressure(0.9)
# Finite particle number and the rotational sum limit the agreement.
assert abs(box_half / p_half - 1) < 1e-2
assert abs(box_ninety / p_ninety - 1) < 1e-2
assert abs(box_ninety / box_half / 81 - 1) < 5e-3


# Stationary state of a master equation with pair events.
def kinetic_coverage(relative_pressure, count=200):
    atoms = np.arange(0, count + 1, 2)
    up = relative_pressure * (count - atoms) * (count - atoms - 1) / count**2
    down = atoms * (atoms - 1) / count**2
    generator = np.diag(-(up + down)) + np.diag(up[:-1], -1)
    generator += np.diag(down[1:], 1)
    generator[-1] = 1
    right = np.zeros(len(atoms))
    right[-1] = 1
    return np.linalg.solve(generator, right) @ atoms / count


kin_half, kin_ninety = kinetic_coverage(1.0), kinetic_coverage(81.0)
assert abs(kin_half - 0.5) < 1e-6 and abs(kin_ninety - 0.9) < 1e-6
kin_nine = kinetic_coverage(9.0)
assert abs(kin_nine - 0.75) < 1e-6


# Square lattice with a neighbour energy, by transfer matrix.
def transfer(log_activity, bond, width):
    bits = (np.arange(2**width)[:, None] >> np.arange(width)) & 1
    number = bits.sum(axis=1)
    row = log_activity * number - bond * (
        bits * np.roll(bits, 1, axis=1)).sum(axis=1)
    matrix = np.exp((row[:, None] + row[None, :]) / 2 - bond * (bits @ bits.T))
    return matrix, number


def lattice_coverage(log_activity, bond, width):
    matrix, number = transfer(log_activity, bond, width)
    vector = np.linalg.eigh(matrix)[1][:, -1]
    return vector**2 @ number / width


def lattice_ratio(bond, width):
    logs = [brentq(lambda x: lattice_coverage(x, bond, width) - c,
                   -10, 10, xtol=1e-9) for c in (0.5, 0.9)]
    assert abs(logs[0] - 2 * bond) < 1e-6
    return np.exp(2 * (logs[1] - logs[0]))


neighbour_eV = 0.05
bond = neighbour_eV / kT_eV
grid = ((np.arange(2**16)[:, None] >> np.arange(16)) & 1).reshape(-1, 4, 4)
pairs = (grid * np.roll(grid, 1, 1) + grid * np.roll(grid, 1, 2)).sum((1, 2))
filled = grid.sum((1, 2))
direct_weight = np.exp(1.3 * filled - bond * pairs)
direct = direct_weight @ filled / direct_weight.sum() / 16
matrix, number = transfer(1.3, bond, 4)
power = np.linalg.matrix_power(matrix, 4)
assert abs(np.diag(power) @ number / np.trace(power) / 4 - direct) < 1e-10
assert abs(lattice_ratio(0.0, 6) / 81 - 1) < 1e-6
repulsive, attractive = lattice_ratio(bond, 8), lattice_ratio(-bond, 8)
assert abs(lattice_ratio(bond, 6) / repulsive - 1) < 0.02
assert abs(lattice_ratio(-bond, 6) / attractive - 1) < 0.02
assert attractive < 81 < repulsive
mean_repulsive = 81 * np.exp(8 * bond * 0.4)
mean_attractive = 81 * np.exp(-8 * bond * 0.4)

# Two equally numerous site classes with opposite energy shifts.
site_shift_eV = 0.05
shift = site_shift_eV / kT_eV


def mixed_coverage(log_x):
    return np.mean([1 / (1 + np.exp(-log_x - s)) for s in (shift, -shift)])


mixed_logs = [brentq(lambda x: mixed_coverage(x) - c, -10, 10)
              for c in (0.5, 0.9)]
mixed_ratio = np.exp(2 * (mixed_logs[1] - mixed_logs[0]))
c = np.cosh(shift)
assert abs(mixed_ratio / (4 * c + np.sqrt(16 * c**2 + 9))**2 - 1) < 1e-8

# Approach to equilibrium after a small disturbance.
sticking, site_density = 1e-6, 1e19


def relaxation_time(theta, pressure):
    flux = pressure / np.sqrt(2 * np.pi * molecule_mass * kT)
    filling = 2 * sticking * flux / site_density
    tau = theta / (2 * filling * (1 - theta))
    desorption = filling * ((1 - theta) / theta)**2
    solution = solve_ivp(
        lambda t, y: filling * (1 - y)**2 - desorption * y**2,
        (0, tau), [theta + 1e-5], rtol=1e-10, atol=1e-13)
    remaining = (solution.y[0, -1] - theta) / 1e-5
    assert abs(remaining - np.exp(-1)) < 1e-3
    return filling, tau


fill_half, tau_half = relaxation_time(0.5, p_half)
fill_ninety, tau_ninety = relaxation_time(0.9, p_ninety)

temperature_factor = half_pressure(temperature + 10)[0] / p_half
binding_factor = half_pressure(temperature, binding_eV - 0.1)[0] / p_half
molecule_volume_A3 = 50.0
gas_fraction = p_ninety / kT * molecule_volume_A3 * angstrom**3
degeneracy = p_ninety / kT * wavelength**3
oxide_enthalpy_eV, oxide_entropy = -0.32, -0.68e-3
oxide_free = oxide_enthalpy_eV - temperature * oxide_entropy
p_oxide = sc.bar * np.exp(2 * oxide_free / kT_eV)
assert p_oxide > p_ninety and gas_fraction < 1e-3 and degeneracy < 1e-3

print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT_eV:.5f} eV")
print(f"Binding energy per O atom (rough): {binding_eV:.2f} eV")
print(f"Surface vibration quantum, three modes (rough): {site_quantum_eV:.2f} eV")
print(f"O2 vibration quantum (rough): {gas_quantum_eV:.3f} eV")
print(f"O2 bond length (rough): {bond_length/angstrom:.2f} angstrom")
print(f"O2 thermal wavelength: {wavelength/angstrom:.4f} angstrom")
print(f"O2 rotational partition function: {kT/(2*rot_constant):.2f} (no unit)")
print(f"O2 vibrational partition function: "
      f"{oscillator(gas_quantum_eV, kT_eV):.4f} (no unit)")
print(f"O2 internal partition function, spin 3 included: {q_int:.2f} (no unit)")
print(f"Occupied-site partition function: {q_a:.4e} (no unit)")
print(f"Pressure at coverage 0.5: {p_half/sc.torr:.3e} Torr = {p_half:.3e} Pa")
print(f"Pressure at coverage 0.9: {p_ninety/sc.torr:.3e} Torr = {p_ninety:.3e} Pa")
print(f"Pressure ratio from isotherm: {p_ninety/p_half:.3f} (no unit)")
print(f"Closed-box pressure at 0.5: {box_half/sc.torr:.3e} Torr")
print(f"Closed-box pressure at 0.9: {box_ninety/sc.torr:.3e} Torr")
print(f"Closed-box pressure ratio, {sites} sites: {box_ninety/box_half:.3f} (no unit)")
print(f"Kinetic coverage at p_half: {kin_half:.6f} (no unit)")
print(f"Kinetic coverage at 9 p_half: {kin_nine:.6f} (no unit)")
print(f"Kinetic coverage at 81 p_half: {kin_ninety:.6f} (no unit)")
print(f"Chemical-potential rise per O2: {kT_eV*np.log(81):.4f} eV")
print(f"Chemical-potential rise per O: {kT_eV*np.log(9):.4f} eV")
print(f"Neighbour energy size (rough): {neighbour_eV:.2f} eV")
print(f"Ratio with repulsion, transfer matrix: {repulsive:.1f} (no unit)")
print(f"Ratio with repulsion, mean field: {mean_repulsive:.1f} (no unit)")
print(f"Ratio with attraction, transfer matrix: {attractive:.2f} (no unit)")
print(f"Ratio with attraction, mean field: {mean_attractive:.2f} (no unit)")
print(f"Site-energy shift, plus and minus (rough): {site_shift_eV:.2f} eV")
print(f"cosh(site shift/kT): {c:.4f} (no unit)")
print(f"Ratio with two site classes: {mixed_ratio:.1f} (no unit)")
print(f"p_half factor for 10 K higher temperature: {temperature_factor:.3f} (no unit)")
print(f"p_half factor for 0.1 eV weaker binding: {binding_factor:.1f} (no unit)")
print(f"Molecular volume for gas estimate (rough): {molecule_volume_A3:.0f} angstrom^3")
print(f"Gas volume fraction at coverage 0.9: {gas_fraction:.2e} (no unit)")
print(f"Gas quantum degeneracy at coverage 0.9: {degeneracy:.2e} (no unit)")
print(f"Ag2O formation enthalpy per O (rough): {oxide_enthalpy_eV:.2f} eV")
print(f"Ag2O formation entropy per O (rough): {oxide_entropy:.2e} eV/K")
print(f"Bulk-oxide equilibrium pressure (rough): {p_oxide/sc.torr:.1e} Torr")
print(f"Sticking probability on empty surface (rough): {sticking:.0e} (no unit)")
print(f"Site density (rough): {site_density*1e-4:.0e} cm^-2")
print(f"Initial filling rate at p_half: {fill_half:.3e} s^-1")
print(f"Initial filling rate at 81 p_half: {fill_ninety:.3e} s^-1")
print(f"Relaxation time at coverage 0.5: {tau_half:.1f} s")
print(f"Relaxation time at coverage 0.9: {tau_ninety:.1f} s")
print("OK")
```

Output:

```
Temperature: 600 K
Thermal energy kT: 0.05170 eV
Binding energy per O atom (rough): 0.90 eV
Surface vibration quantum, three modes (rough): 0.05 eV
O2 vibration quantum (rough): 0.196 eV
O2 bond length (rough): 1.21 angstrom
O2 thermal wavelength: 0.1260 angstrom
O2 rotational partition function: 144.83 (no unit)
O2 vibrational partition function: 0.1537 (no unit)
O2 internal partition function, spin 3 included: 66.79 (no unit)
Occupied-site partition function: 3.5723e+07 (no unit)
Pressure at coverage 0.5: 1.625e-03 Torr = 2.167e-01 Pa
Pressure at coverage 0.9: 1.316e-01 Torr = 1.755e+01 Pa
Pressure ratio from isotherm: 81.000 (no unit)
Closed-box pressure at 0.5: 1.626e-03 Torr
Closed-box pressure at 0.9: 1.318e-01 Torr
Closed-box pressure ratio, 4000 sites: 81.031 (no unit)
Kinetic coverage at p_half: 0.500000 (no unit)
Kinetic coverage at 9 p_half: 0.750000 (no unit)
Kinetic coverage at 81 p_half: 0.900000 (no unit)
Chemical-potential rise per O2: 0.2272 eV
Chemical-potential rise per O: 0.1136 eV
Neighbour energy size (rough): 0.05 eV
Ratio with repulsion, transfer matrix: 2249.9 (no unit)
Ratio with repulsion, mean field: 1788.2 (no unit)
Ratio with attraction, transfer matrix: 5.03 (no unit)
Ratio with attraction, mean field: 3.67 (no unit)
Site-energy shift, plus and minus (rough): 0.05 eV
cosh(site shift/kT): 1.5052 (no unit)
Ratio with two site classes: 162.5 (no unit)
p_half factor for 10 K higher temperature: 1.741 (no unit)
p_half factor for 0.1 eV weaker binding: 47.9 (no unit)
Molecular volume for gas estimate (rough): 50 angstrom^3
Gas volume fraction at coverage 0.9: 1.06e-07 (no unit)
Gas quantum degeneracy at coverage 0.9: 4.24e-12 (no unit)
Ag2O formation enthalpy per O (rough): -0.32 eV
Ag2O formation entropy per O (rough): -6.80e-04 eV/K
Bulk-oxide equilibrium pressure (rough): 2.3e+04 Torr
Sticking probability on empty surface (rough): 1e-06 (no unit)
Site density (rough): 1e+15 cm^-2
Initial filling rate at p_half: 8.241e-04 s^-1
Initial filling rate at 81 p_half: 6.676e-02 s^-1
Relaxation time at coverage 0.5: 606.7 s
Relaxation time at coverage 0.9: 67.4 s
OK
```
